# Appendix: Schur multipliers and covering groups of the point groups

## A.1 Premises and conventions

Let $G$ be a finite point group of order $N$ with identity $e$. A projective representation assigns to its elements unitary matrices with $D(e)=1$ and

$$D(g)D(h)=\omega(g,h)\,D(gh),\qquad |\omega(g,h)|=1. \tag{1}$$

Associativity requires the factor system $\omega$ to obey

$$\omega(g,h)\,\omega(gh,k)=\omega(g,hk)\,\omega(h,k). \tag{2}$$

Conversely, every solution of (2) with $\omega(e,g)=\omega(g,e)=1$ is realised by the $N$-dimensional twisted regular representation $D(g)|h\rangle=\omega(g,h)|gh\rangle$, since (1) applied to $|k\rangle$ is then (2).

A rephasing $D(g)\to c(g)D(g)$, with $|c|=1$ and $c(e)=1$, multiplies $\omega$ by $c(g)c(h)/c(gh)$. Factor systems related in this way form a class. The classes form an abelian group under multiplication, the **Schur multiplier** $M(G)=H^2(G,U(1))$, and tensor products of representations realise this multiplication. The trivial class contains $\omega=1$, whose representations are called vector representations.

For commuting $g$ and $h$, Eq. (1) gives

$$D(g)D(h)=\beta(g,h)\,D(h)D(g),\qquad \beta(g,h)=\frac{\omega(g,h)}{\omega(h,g)}. \tag{3}$$

Rephasing leaves $\beta$ unchanged, so a pair with $\beta\neq1$ proves that a class is nontrivial.

An active rotation by $\theta$ about $\mathbf n$ acts on spin 1/2 as $U=\exp(-i\theta\,\mathbf n\cdot\boldsymbol\sigma/2)$, where $\boldsymbol\sigma$ denotes the Pauli matrices. One of the two signs of $U$ is fixed for each rotation, with $U(e)=1$. The inversion $P$ leaves spin unchanged: $U(Pg)=U(g)$. These matrices define the spin factor system $\omega_s=\pm1$. The **double group** consists of the $2N$ pairs $(g,\pm U(g))$. Its spinor representations, in which $(e,-1)$ acts as $-1$, are the projective representations of $G$ with factor system $\omega_s$.

We take as known the classification of the finite rotation groups and their presentations. The cyclic group is $C_n=\langle a\mid a^n=e\rangle$, and the others are

$$\langle g_1,g_2,g_3\mid g_1^{n_1}=g_2^{n_2}=g_3^{n_3}=g_1g_2g_3=e\rangle, \tag{4}$$

where $g_j$ has order $n_j$. In the table, $K$ is the least common multiple of the $n_j$.

| Group | $(n_1,n_2,n_3)$ | $N$ | $K$ |
|---|---|---|---|
| $D_n$, $n$ odd | $(2,2,n)$ | $2n$ | $2n$ |
| $D_n$, $n$ even | $(2,2,n)$ | $2n$ | $n$ |
| $T$ | $(2,3,3)$ | 12 | 6 |
| $O$ | $(2,3,4)$ | 24 | 12 |
| $I$ | $(2,3,5)$ | 60 | 30 |

Every row satisfies

$$\sum_{j=1}^3\frac{N}{n_j}=N+2. \tag{5}$$

## A.2 Multipliers of the rotation groups

**A criterion.** Call a phase multiple of $D(g)$ a lift of $g$. By (1), each defining relation, evaluated on lifts of the generators, gives a scalar fixed by $\omega$ and the chosen phases. If all these scalars equal 1, the lifts generate a vector representation $V$. Each $V(g)$ is a product of lifts and hence a phase multiple of $D(g)$, so the class is trivial.

**Cyclic groups.** If $D(a)^n=e^{i\varphi}$, the lift $e^{-i\varphi/n}D(a)$ has $n$th power 1. The criterion gives $M(C_n)=1$.

**Upper bound for the other groups.** Choose in the same way lifts $X_j$ of $g_j$ with $X_j^{n_j}=1$. One scalar remains:

$$X_1X_2X_3=\lambda. \tag{6}$$

Write $\mu_m$ for the group of $m$th roots of unity. Each $X_j$ can still be multiplied by an element of $\mu_{n_j}$, and the products of these elements fill $\mu_K$. A class therefore determines $\lambda$ modulo $\mu_K$. This map is a homomorphism, because $\lambda$ multiplies under tensor products. It is injective, because a $\lambda$ in $\mu_K$ can be rephased to 1, and the criterion then applies.

Now evaluate (6) in the twisted regular representation. Up to phases, $X_j$ permutes the basis in $N/n_j$ cycles of length $n_j$. The phases along a cycle multiply to 1 because $X_j^{n_j}=1$, so each cycle contributes its permutation sign $(-1)^{n_j-1}$ to $\det X_j$. The determinant of (6), together with (5), gives

$$\lambda^N=(-1)^{\sum_j(N-N/n_j)}=(-1)^{2N-2}=1. \tag{7}$$

Thus $M(G)$ embeds in $\mu_N/\mu_K$, a cyclic group of order $N/K$. This order is 1 for odd $D_n$ and 2 for even $D_n$, $T$, $O$ and $I$.

**The bound is attained.** Even $D_n$ contains twofold rotations about two perpendicular axes, namely the principal axis and a transverse one. So does $T$, which is a subgroup of $O$ and of $I$. These rotations commute, whereas their spin matrices, $-i\sigma_z$ and $-i\sigma_x$ in suitable axes, anticommute. Hence $\beta=-1$, the spin class is nontrivial, and

$$M(C_n)=M(D_{n\,\mathrm{odd}})=1,\qquad M(D_{n\,\mathrm{even}})=M(T)=M(O)=M(I)=\mathbb Z_2. \tag{8}$$

## A.3 Direct products and improper groups

A class of $G\times H$ supplies three data: its restriction to $G$, its restriction to $H$, and the function $\beta(g,h)$ for $g\in G$, $h\in H$. Moving $D(h)$ through $D(g)D(g')$ shows that $\beta(gg',h)=\beta(g,h)\beta(g',h)$, and the same argument applies to the second variable. Such a bicharacter equals 1 on commutators. It is therefore a character of $G_{ab}\otimes H_{ab}$, where $G_{ab}=G/[G,G]$ is the abelianisation. The characters of a finite abelian group form a group isomorphic to it.

The map from classes to these three data is a homomorphism. If all three are trivial, the two restrictions can be rephased to commuting vector representations. Their product is a vector representation of $G\times H$, so the map is injective. Given any three data, the function

$$\omega\big((g,h),(g',h')\big)=\omega_G(g,g')\,\omega_H(h,h')\,\beta(g',h)^{-1}$$

satisfies (2) factor by factor and reproduces them, so the map is surjective. Therefore

$$M(G\times H)\cong M(G)\times M(H)\times(G_{ab}\otimes H_{ab}). \tag{9}$$

The tensor product distributes over direct factors, with $\mathbb Z_m\otimes\mathbb Z_n=\mathbb Z_{\gcd(m,n)}$.

To find $G_{ab}$, let the generators in (4) commute and eliminate $g_3$, which leaves $g_1^{n_1}=g_2^{n_2}=(g_1g_2)^{n_3}=e$. The last relation is redundant for even $D_n$. It forces $g_1=g_2$ for odd $D_n$, $g_1=e$ for $T$, $g_2=e$ for $O$, and $g_1=g_2=e$ for $I$. With $H=C_i=\{e,P\}\cong\mathbb Z_2$, Eq. (9) then gives the last column below.

| $G$ | $M(G)$ | $G_{ab}$ | $M(G\times C_i)$ |
|---|---|---|---|
| $C_n$, $n$ odd | 1 | $\mathbb Z_n$ | 1 |
| $C_n$, $n$ even | 1 | $\mathbb Z_n$ | $\mathbb Z_2$ |
| $D_n$, $n$ odd | 1 | $\mathbb Z_2$ | $\mathbb Z_2$ |
| $D_n$, $n$ even | $\mathbb Z_2$ | $\mathbb Z_2^2$ | $\mathbb Z_2^3$ |
| $T$ | $\mathbb Z_2$ | $\mathbb Z_3$ | $\mathbb Z_2$ |
| $O$ | $\mathbb Z_2$ | $\mathbb Z_2$ | $\mathbb Z_2^2$ |
| $I$ | $\mathbb Z_2$ | 1 | $\mathbb Z_2$ |

In particular, $M(C_{2h})=\mathbb Z_2$, $M(D_{2h})=\mathbb Z_2^3$ and $M(O_h)=\mathbb Z_2^2$.

The table covers every finite point group. Indeed, $g\mapsto(\det g)\,g$ maps $G$ onto a rotation group $\bar G$. If $P\notin G$ this map is an isomorphism, and if $P\in G$ then $G=\bar G\times C_i$.

## A.4 Covering groups

A covering group $\tilde G$ has a central subgroup $Z\cong M(G)$ that lies in $[\tilde G,\tilde G]$ and satisfies $\tilde G/Z\cong G$. It exists by Schur's theorem, and its order is $N|M(G)|$.

Coset representatives of $Z$ multiply like the elements of $G$ up to factors in $Z$, and each character $\chi$ of $Z$ turns these factors into a factor system. If its class is trivial, $\chi$ extends to a one-dimensional representation of $\tilde G$. That representation equals 1 on commutators, so $\chi=1$. The $|M(G)|$ characters thus give all the classes, and every projective representation of $G$ lifts, after rephasing, to an ordinary representation of $\tilde G$.

For even $D_n$, $T$, $O$ and $I$, the element $(e,-1)$ is the commutator of the two anticommuting lifts found above, so the double group is a covering group. The groups $C_n$ and odd $D_n$ are their own covering groups. The covering groups of $D_{2h}$ and $O_h$ have orders 64 and 192, whereas their double groups have orders 16 and 96.

## A.5 Spinor representations from phases

If the spin class is trivial, there are phases with $\omega_s(g,h)=c(g)c(h)/c(gh)$. Then $D/c$ is a vector representation for every spinor representation $D$:

$$D(g)=c(g)\,V(g). \tag{10}$$

Phases change neither invariant subspaces nor intertwining matrices, so (10) pairs spinor and vector irreducible representations (irreps) one to one, with equal dimensions. By (8), this applies to $C_n$ and odd $D_n$.

For $C_n$, take $U(a^j)=A^j$ with $A=\exp(-i\pi\sigma_z/n)$ and $0\le j<n$. The upper diagonal entry has the same factor system as $U$, so $c(a^j)=e^{-i\pi j/n}$.

For odd $D_n$, add the twofold rotation $b$ about $x$, with $B=-i\sigma_x$, and take $U(a^jb^k)=A^jB^k$ for $k=0,1$. All products follow from $A^n=B^2=-1$ and $BAB^{-1}=A^{-1}$. For odd $n$ the numbers $-1$ and $i$ obey the same relations as $A$ and $B$, so $c(a^jb^k)=(-1)^j\,i^k$.

For a general point group, $U(g)$ is the spin matrix of the image of $g$ in $\bar G$. If $\bar G$ is $C_n$ or odd $D_n$, its phases $c$ therefore serve for $G$ as well. Otherwise, two perpendicular twofold rotations of $\bar G$ have commuting preimages with $\beta=-1$. Hence **the spin class is trivial if and only if $\bar G$ is $C_n$ or odd $D_n$**, even when $M(G)\neq1$.

## A.6 Illustration: $C_{2h}$ at Γ

Consider a model oxide standing in for monoclinic ZrO$_2$, with assumed point group $C_{2h}=\{e,C_2,P,PC_2\}$ and twofold axis $z$. Lattice translations act as the identity at Γ, so fractional translations add no phases and the factor system is $\omega_s$.

Although $M(C_{2h})=\mathbb Z_2$, the spin class is trivial because $\bar G=C_2$. With $U(C_2)=-i\sigma_z$, the phases are $c(e)=c(P)=1$ and $c(C_2)=c(PC_2)=-i$, which reproduce $\omega_s(C_2,C_2)=-1$. The four spinor irreps $cA_g$, $cB_g$, $cA_u$ and $cB_u$ are one-dimensional. Here $A$ and $B$ mean $V(C_2)=+1$ and $-1$, and $g$ and $u$ mean even and odd parity.

Take three even Bloch states transforming as $yz$, $zx$ and $xy$, in this order, with the model Hamiltonian

$$\mathcal H=\begin{pmatrix}0&t&0\\t&\Delta_1&0\\0&0&\Delta_2\end{pmatrix}\otimes1+\frac{\xi}{2}\sum_{k}L_k\otimes\sigma_k,\qquad (L_k)_{jl}=i\epsilon_{kjl}.$$

The real parameters $\Delta_1$, $\Delta_2$ and $t$ describe the crystal field, $\xi$ is the spin–orbit constant, and $\epsilon_{kjl}$ is the Levi-Civita symbol. The rephased rotation $V(C_2)=\mathrm{diag}(-1,-1,1)\otimes\sigma_z$ squares to 1 and commutes with $\mathcal H$. Its $+1$ eigenspace carries $cA_g$ and has the basis $|yz\downarrow\rangle$, $|zx\downarrow\rangle$, $|xy\uparrow\rangle$, in which

$$\mathcal H_+=\begin{pmatrix}0&t-i\xi/2&\xi/2\\t+i\xi/2&\Delta_1&i\xi/2\\\xi/2&-i\xi/2&\Delta_2\end{pmatrix}.$$

The $cB_g$ block, in the basis $|yz\uparrow\rangle$, $|zx\uparrow\rangle$, $-|xy\downarrow\rangle$, is the complex conjugate of $\mathcal H_+$. Both blocks therefore have the secular equation

$$E(E-\Delta_1)(E-\Delta_2)-\frac{\xi^2}{4}(2E-\Delta_1)-\Big(t^2+\frac{\xi^2}{4}\Big)(E-\Delta_2)-\frac{\xi^3}{4}=0. \tag{11}$$

Assume $\Delta_1$ = 200 meV, $\Delta_2$ = 500 meV, $t$ = 80 meV and $\xi$ = 60 meV. The crystal field alone gives two $B_g$ orbital levels at $\Delta_1/2\mp\sqrt{\Delta_1^2/4+t^2}$, that is -28.1 and 228.1 meV, and an $A_g$ level at $\Delta_2$. With spin–orbit coupling, the roots of (11) place the model's levels at -32.8, 227.5 and 505.3 meV.

Each root occurs once in each block. Time reversal conjugates the eigenvalue $\mp i$ of $D(C_2)$ and so exchanges the blocks. Each of the three levels is thus a Kramers pair $cA_g\oplus cB_g$, made of two inequivalent one-dimensional spinor irreps.